# Electron counting for hydrogen on a phosphorus-dimer layer of InP(001)

## Problem

An InP crystal grown from the vapour ends, on its (001) face, in a complete layer of phosphorus. Each surface P atom keeps its two bonds to the In atoms below. Neighbouring P atoms pair up, so that the surface is covered by intact P-P dimers. The growth ambient contains hydrogen, which may bond to the dimers. The crystal is undoped and the surface is neutral.

The electron counting rule asks that every bond and every P lone pair hold two electrons, and that no electrons be left over for antibonding or In-derived states.

1. Find how many electrons a bare dimer lacks.
2. Show that the rule requires an average of one H atom per dimer, and that this leaves one P-H bond and one lone pair per dimer. Does the count also fix how the hydrogen is distributed?
3. Confirm the result by counting whole atoms in a slab, without dividing electrons among bonds. What changes if the dimers are broken?
4. For a lattice constant of 0.587 nm, find the required hydrogen density. Estimate how far donors can alter it, and whether heat threatens the hydrogen layer.

## Solution

### The rule and the bare dimer

Indium has three valence electrons and phosphorus five. Inside the crystal each atom forms four equivalent bonds, so In assigns $3/4$ electron to each bond and P assigns $5/4$. The sum is

$$
\frac34+\frac54=2 ,
$$

which fills the bond. These fractions are bookkeeping shares, not measured charges on the atoms.

The rule rests on an ordering of energies. A phosphorus s, p or hybrid orbital lies deeper than the indium orbital of the same kind. An unshared P orbital therefore tends to lie low, near or below the top of the bulk valence band, and should be full. An unshared In orbital tends to lie high, near or above the bottom of the conduction band, and should be empty. Bonding combinations lie low and antibonding ones high. In what follows, "the gap" is the energy range between the states to be filled and those to be left empty, surface states included. It can be narrower than the gap of the bulk crystal. If this ordering fails, the count below no longer decides which states are filled.

A surface P atom gives $5/4$ electron to each of its two In-P bonds. It keeps

$$
5-2\cdot\frac54=\frac52
$$

electrons, and the two atoms of a dimer together keep

$$
2\cdot\frac52=5 .
$$

The P-P bond takes two of these, leaving three. Each P atom has four valence orbitals, of which two serve the In-P bonds and one serves the P-P bond. One orbital per atom points outward, so the dimer has two outward orbitals, and filling both as lone pairs takes four electrons. The bare dimer therefore lacks

$$
4-3=1
$$

electron.

### Adding hydrogen

Let $h$ be the average number of H atoms per dimer, with at most one H on each P atom. An H atom brings one electron and one orbital. Its orbital combines with an outward P orbital into a bonding state below the gap and an antibonding state above it. Where there was one lone-pair state to fill, there is now one P-H bonding state to fill. The number of electrons needed for the outward states thus remains four, whereas the supply rises from 3 to $3+h$. The number missing per dimer is

$$
\Delta=4-(3+h)=1-h .
$$

Setting $\Delta=0$ gives

$$
h=1 .
$$

For $h<1$ there are empty places below the gap. For $h>1$ there are surplus electrons, which must enter states above it.

A dimer with one H has five electrons of its own plus one from hydrogen. Two form the P-P bond, two form the P-H bond, and two form the lone pair on the other P atom:

$$
5+1=2+2+2 .
$$

### What the count leaves open

The count is a condition on an average. To see its content, let fractions $f_0$, $f_1$ and $f_2$ of the dimers carry zero, one and two H atoms. Then

$$
f_0+f_1+f_2=1,\qquad h=f_1+2f_2 .
$$

Putting $h=1$ and subtracting the first equation from the second gives

$$
f_2-f_0=0 .
$$

Dimers with two H atoms must be as numerous as bare ones, but their number need not be zero. A dimer carrying $m$ H atoms supplies $3+m$ electrons to outward states that hold four. When these states are filled, it has gained $1-m$ electrons, and its formal charge is

$$
q_m=(m-1)e ,
$$

where $e$ is the positive elementary charge. A bare dimer has charge $-e$ and a dimer with two H atoms has charge $+e$. The electron missing from the first comes from the second.

The average number of P-H bonds is $h=1$, and the average number of lone pairs is $2-h=1$, for any such distribution. The stronger statement, that each individual dimer has one P-H bond and one lone pair, requires an even distribution, $f_1=1$. Even then, the H atoms may sit on the same end of successive dimers in a row or on alternating ends. If all rows are alike, the first choice gives a $(2\times1)$ cell and the second a $(2\times2)$ cell. If neighbouring alternating rows are out of step, the cell is $c(4\times2)$. Counting does not choose between these arrangements; that needs their free energies.

Nor does a failed count prove that a surface conducts. A bare dimer layer could in principle distort so that some outward orbitals empty and others fill. Such a surface violates the rule as stated, because the rule asks for every lone pair to be full.

### Counting whole atoms

Consider a slab that begins and ends with a P layer and contains $n$ In layers between $n+1$ P layers. Take an area with two atoms per layer, hence one dimer on each face. Without hydrogen, the number of valence electrons is

$$
N_{\rm e}=2\left[3n+5(n+1)\right]=16n+10 .
$$

Every In atom has four In-P bonds, so there are $4\cdot2n=8n$ of them. Each dimer adds three pairs: one P-P bond and two outward orbitals. The two dimers add six. The number of electrons needed is

$$
N_{\rm need}=2(8n+6)=16n+12 .
$$

The difference is

$$
N_{\rm need}-N_{\rm e}=2 ,
$$

independent of the thickness. The two faces are equivalent, since a quarter turn combined with a reflection through the middle of the slab exchanges them. Each dimer thus lacks one electron, as found from the bond shares. With $h$ H atoms per dimer on both faces, the supply rises by $2h$ and the need is unchanged, so the deficit per dimer is again $1-h$.

If the dimers are broken, each P atom has two outward orbitals. A pair of P atoms then has four of them, which need eight electrons, and the pair supplies $5+h$. The deficit becomes

$$
8-(5+h)=3-h ,
$$

so the answer would be three H atoms per pair. The value $h=1$ belongs to intact dimers.

### A test of the energy ordering

Both counts assume that the listed bonds and lone pairs are the states below the gap. This can be tested by diagonalizing a model Hamiltonian. The slab has $n=3$ and four atoms per layer, hence two dimers on each face. Each In and P atom has one s and three p orbitals, and hydrogen has one s orbital. The s and p levels are $-10.0$ and $-5.5$ eV for In, and $-19.0$ and $-9.5$ eV for P; the H level is $-13.6$ eV. Bonded neighbours at distance $d$ are coupled by $\eta\hbar^2/(m_{\rm e}d^2)$, where $m_{\rm e}$ is the electron mass and $\eta=-1.32$, $1.42$, $2.22$ and $-0.63$ for the ss$\sigma$, sp$\sigma$, pp$\sigma$ and pp$\pi$ couplings. The P-P and P-H lengths are 0.22 and 0.142 nm. Energies are sampled on a $4\times4$ mesh of wavevectors.

The slab contains 12 In and 16 P atoms, so without hydrogen it has

$$
12\cdot3+16\cdot5=116
$$

valence electrons. The widest gap is sought within eight bands of neutral filling, and the states below it are counted with two electrons each:

| Surface | Electrons present | Places below gap | Missing per pair |
|---|---:|---:|---:|
| bare dimers | 116 | 120 | 1 |
| one H per dimer | 120 | 120 | 0 |
| two H per dimer | 124 | 120 | −1 |
| two H and none, in turn | 120 | 120 | 0 |
| unpaired P, no H | 116 | 128 | 3 |

The number of places stays at 120 for all dimerized surfaces, whatever their hydrogen content. This supports the step in which a P-H bond replaces a lone pair one for one. The second row holds for both the in-line and the alternating arrangement, with model gaps of 2.33 and 2.44 eV. These are gaps of the whole slab. In these two arrangements the highest filled states, which have about two thirds of their weight on the P atoms without H, lie 0.24 and 0.13 eV above the valence band edge of the bulk model, inside its wider gap of 3.1 eV. This bulk gap is indirect and more than twice that of InP, so the model tests the ordering in a much wider gap than the real one. The uneven surface also passes, with a gap of 1.87 eV; its highest filled states lie about 0.7 eV above that edge. For bare dimers filled to neutrality, the lowest empty level lies 0.041 eV below the highest filled one when all sampled wavevectors are compared. The bands overlap, and this model surface is metallic.

The local picture can be tested on the alternating surface. Let $P_{ij}$ be the density matrix in the atomic orbitals, with two electrons in each filled state. For atoms A and B define the bond index

$$
W_{AB}=\sum_{i\in A}\sum_{j\in B}|P_{ij}|^2 .
$$

For one filled bond $(\phi_A+\phi_B)/\sqrt2$ between two orbitals, $P_{AB}=2\cdot\frac12=1$, so $W_{AB}=1$. The slab gives 0.88 for P-H and 0.96 for P-P, both close to a single bond, and 0.025 between H and the other P atom of the dimer. An ideal lone pair puts two electrons into an orbital on one atom. The fullest such orbital on the P atom without H holds 1.97 electrons, against 1.76 on the P atom that carries H. The number alone is a weak sign, since the deep s orbital of a P atom inside the slab already holds about 1.8. But the orbital with 1.97 electrons is about three quarters s and one quarter p, with the p part pointing outward, as a lone pair should. It is not the same object as the highest filled states, which have only about a quarter of their weight in it. The assignment of one P-H bond and one lone pair is thus borne out within the model.

The levels are round values and the charges are not made self-consistent. The gaps are therefore not predictions for InP, and their differences do not rank the arrangements by stability.

### Hydrogen density and the effect of donors

Neighbouring atoms in a (001) layer are $L=a/\sqrt2$ apart, where $a$ is the lattice constant. One dimer occupies a cell of sides $2L$ and $L$, with area

$$
A=2L^2=a^2=(0.587\ \text{nm})^2=0.345\ \text{nm}^2 .
$$

One H atom per dimer corresponds to

$$
N_{\rm H}=\frac1A=2.90\times10^{14}\ \text{cm}^{-2}.
$$

In n-type material, donors can supply some of the missing electrons. Let a layer of width $w$ below the surface be emptied of its free electrons, leaving a donor density $N_{\rm D}$. With $x$ measured from the inner edge of this layer towards the surface, the field has magnitude $eN_{\rm D}x/\varepsilon$, where $\varepsilon$ is the permittivity. The potential drop is

$$
V=\int_0^w\frac{eN_{\rm D}x}{\varepsilon}\,dx
=\frac{eN_{\rm D}w^2}{2\varepsilon},
\qquad
w=\sqrt{\frac{2\varepsilon V}{eN_{\rm D}}} .
$$

Take $N_{\rm D}=10^{18}$ cm$^{-3}$, a relative permittivity of 12.5 and $V=1.3$ V. This drop is about as large as the band gap and so represents strong depletion. The width is 42.4 nm, and the number of electrons transferred per area is

$$
N_{\rm D}w=(10^{18}\ \text{cm}^{-3})(42.4\times10^{-7}\ \text{cm})
=4.24\times10^{12}\ \text{cm}^{-2}.
$$

Per dimer this is

$$
\delta=\frac{4.24\times10^{12}}{2.90\times10^{14}}=0.015 .
$$

The condition becomes $3+h+\delta=4$, hence $h=1-\delta\approx0.985$. Doping of this strength can make up for about 1.5% of the hydrogen, but cannot replace the layer. At fixed $V$, $\delta$ grows as $\sqrt{N_{\rm D}}$. The estimate counts only ionized donors and suits room temperature. At 900 K the gap is near 1.1 eV, and a drop of about 1.0 V already brings the valence band edge to the Fermi level. With effective masses of $0.08\,m_{\rm e}$ for electrons and $0.6\,m_{\rm e}$ for holes, donors then supply about 0.012 electron per dimer, and mobile holes near the surface raise the total to about 0.03, still far below one.

### The effect of temperature

Thermal excitation across the gap moves electrons from filled to empty states without changing their total number. Its scale is set by $\exp(-E_{\rm g}/2k_{\rm B}T)$, where $k_{\rm B}$ is the Boltzmann constant. With the gap $E_{\rm g}$ held at a rough 1.3 eV, the factor is $3.5\times10^{-6}$ at 600 K and $2.3\times10^{-4}$ at 900 K. The real gap narrows on heating; a value of 1.1 eV at 900 K would raise the second factor to about $8\times10^{-4}$. These are Boltzmann factors, not carrier densities, but they suggest that for a gap of this size the division into filled and empty states remains useful. Surface states that narrow the gap would raise the factors.

Loss of hydrogen is a more serious matter. Suppose that each H atom leaves independently, with an assumed barrier $E_{\rm b}=2.0$ eV and attempt rate $\nu=10^{13}$ s$^{-1}$. Its mean lifetime is

$$
\tau=\frac1\nu\exp\left(\frac{E_{\rm b}}{k_{\rm B}T}\right),
$$

which gives $6.3\times10^3$ s at 600 K and 0.016 s at 900 K. A change of 0.2 eV in the barrier changes these times by factors of 48 and 13, so even their orders of magnitude are uncertain. For barriers between 1.8 and 2.2 eV, the lifetime at 900 K stays below a second, and a full layer needs continual resupply, whereas at 600 K the lifetime lies between minutes and days. The count states which composition fills the bonds and lone pairs; temperature and hydrogen supply decide whether that composition is present.

### Relation to real surfaces

The phosphorus-rich InP(001) surface prepared by metalorganic vapour-phase epitaxy can carry a hydrogen-stabilized dimer layer of this kind. The lattice constant and permittivity used here are close to those of InP, and the donor density is that of a strongly doped layer. The desorption barrier is an assumption, not a measured value. It lies well below the energy of a P-H bond, which exceeds 3 eV, so it can stand only for an effective route such as loss of H$_2$, whose rate depends on coverage. At high temperature phosphorus can also leave the surface unless it is resupplied, which the count does not treat. Real surfaces also have steps, vacancies and missing H atoms, which break the assumption of a complete, regular layer. If a fraction $y$ of otherwise intact dimers lacks its H atom, then $h=1-y$ and the deficit is $y$ electron per dimer. At $y=0.05$ it is 0.05, more than three times what the donors above can supply. The numerical output below lists the values used for the density, donor and temperature estimates.

## Calculated quantities

```
In share per bond (electrons): 0.75
P share per bond (electrons): 1.25
left on one surface P (electrons): 2.5
left on one dimer (electrons): 5.0
left after P-P bond (electrons): 3.0
missing per bare dimer (electrons): 1.0
slab: 7 layers, (2x2) cell, 4 P pairs in all
case: valence electrons | states*2 below gap | missing per pair | gap (eV)
bare dimers: 116 | 120 | +1 | 1.69
one H, in line: 120 | 120 | +0 | 2.33
one H, alternating: 120 | 120 | +0 | 2.44
two H per dimer: 124 | 120 | -1 | 2.62
uneven 2+0 H: 120 | 120 | +0 | 1.87
unpaired P, no H: 116 | 128 | +3 | 2.84
bare dimers, filled-to-empty separation (eV): -0.041
fullest one-centre orbital, bare P (electrons): 1.969
same on P carrying H (electrons): 1.757
P-H bond index (single bond = 1): 0.876
P-P bond index (single bond = 1): 0.964
H to other P of dimer, bond index: 0.025
lattice constant, rough (nm): 0.587
area per dimer (nm^2): 0.3446
H density at one per dimer (cm^-2): 2.902e+14
donor density, assumed (cm^-3): 1.0e+18
band bending, assumed (V): 1.3
relative permittivity, rough: 12.5
depletion width (nm): 42.4
depletion sheet density (cm^-2): 4.24e+12
donor electrons per dimer: 0.0146
band gap for thermal estimate, rough (eV): 1.3
H loss barrier, assumed (eV): 2.0
attempt rate, assumed (s^-1): 1e+13
600 K: thermal factor exp(-Eg/2kT): 3.5e-06
600 K: H lifetime without resupply (s): 6.30e+03
600 K: lifetime factor for 0.2 eV: 47.9
900 K: thermal factor exp(-Eg/2kT): 2.3e-04
900 K: H lifetime without resupply (s): 1.58e-02
900 K: lifetime factor for 0.2 eV: 13.2
```
